\section*{Composition pulling in coherent InGaN on GaN at vapour exchange equilibrium}

\section{The dilute film: the cost of one swap}

Take a film of $N$ cations on thick GaN, of which $n$ are indium, with $n\ll N$. The film is coherent: its in-plane lattice is that of GaN. Its mean misfit is proportional to $x=n/N$, so its elastic energy is $Ax^2$ per cation, with $A$ a positive constant, and
\begin{equation}
E_n=N A\left(\frac nN\right)^2=\frac{A n^2}{N}.
\end{equation}
Replace one gallium atom by indium. The elastic energy rises by
\begin{equation}
E_{n+1}-E_n=\frac{A(2n+1)}{N}=2Ax+\frac AN\;\longrightarrow\;2Ax
\label{swap}
\end{equation}
for large $N$. The cost is $2Ax$, not the mean energy $Ax^2$, because the swap increases the misfit energy of the whole film.

Suppose that a relaxed film, which pays no such energy, would take up indium and gallium in the small ratio $r$ from a given vapour. In the coherent film each swap carries the additional Boltzmann factor of (\ref{swap}), so that
\begin{equation}
x\simeq r\,e^{-2Ax/kT}.
\label{dilute}
\end{equation}
The unknown $x$ appears on both sides: indium already in the film opposes the entry of more. This is composition pulling, since the film is drawn towards the composition that fits the substrate, here pure GaN.

\section{The elastic coefficient}

The film is wurtzite, grown along the $c$ axis, laterally uniform and much thinner than the substrate. The substrate fixes the in-plane strains $e_1=e_2=e$. The surface is free, so the normal strain $e_3$ adjusts. The out-of-plane shears only add positive energy and vanish at the minimum. The energy density is
\begin{equation}
u=(C_{11}+C_{12})e^2+2C_{13}\,e\,e_3+\tfrac12C_{33}e_3^2 .
\end{equation}
Setting $\partial u/\partial e_3=2C_{13}e+C_{33}e_3=0$ gives $e_3=-2C_{13}e/C_{33}$. The second term of $u$ becomes $-4C_{13}^2e^2/C_{33}$ and the third $+2C_{13}^2e^2/C_{33}$. Hence
\begin{equation}
u=Me^2,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .
\end{equation}

Let the free lattice constant follow Vegard's law, $a(x)=a_{\rm GaN}+x\,\Delta a$, with $\Delta a=a_{\rm InN}-a_{\rm GaN}$. Then
\begin{equation}
e=\frac{a_{\rm GaN}-a(x)}{a(x)}\simeq-x\,\frac{\Delta a}{a_{\rm GaN}}
\end{equation}
to first order in the misfit. Multiplying $u$ by the volume per cation, $v=\sqrt3\,a^2c/4$, gives $Ax^2$ with
\begin{equation}
A=Mv\left(\frac{\Delta a}{a_{\rm GaN}}\right)^2 ,
\label{A}
\end{equation}
where $M$ and $v$ are taken for GaN.

The result also serves for a layer growing on a film that can no longer change. The substrate sets the in-plane lattice of every layer, and each layer is free of normal stress. The elastic energy is therefore a sum over layers, each with its own $Ax^2$. The $x$ in the exchange cost is that of the layer in contact with the vapour.

\section{Exchange equilibrium at any composition}

Let the solid solution mix ideally. Its free energy per cation is
\begin{align}
g(x)={}&x\,g_{\rm InN}+(1-x)\,g_{\rm GaN}\nonumber\\
&+kT\,[x\ln x+(1-x)\ln(1-x)]+Ax^2 .
\label{g}
\end{align}
The exchange reaction is
\begin{equation}
\mathrm{In(v)+GaN(s)\rightleftharpoons Ga(v)+InN(s)} .
\end{equation}
Nitrogen stays in the solid, so its chemical potential cancels. One forward step at fixed $N$ changes $x$ by $1/N$ and the free energy $Ng$ of the solid by $g'(x)$. The vapour loses one indium atom and gains one gallium atom. The total change vanishes at equilibrium:
\begin{equation}
g'(x)-\mu_{\rm In}+\mu_{\rm Ga}=0 .
\label{eq}
\end{equation}

In the derivative of the mixing term the constants cancel, $(\ln x+1)-(\ln(1-x)+1)$, so
\begin{equation}
g'(x)=g_{\rm InN}-g_{\rm GaN}+kT\ln\frac{x}{1-x}+2Ax .
\end{equation}
For an ideal vapour $\mu_i=\mu_i^0+kT\ln(p_i/p^0)$, and the reference pressure $p^0$ drops out of the difference. Define
\begin{equation}
K=\exp\frac{\mu^0_{\rm In}-\mu^0_{\rm Ga}-g_{\rm InN}+g_{\rm GaN}}{kT},
\qquad r=K\,\frac{p_{\rm In}}{p_{\rm Ga}} .
\end{equation}
Equation (\ref{eq}) then reads $kT\ln[x/(1-x)]+2Ax=kT\ln r$, or
\begin{equation}
\boxed{\;\frac{x}{1-x}=r\,e^{-2Ax/kT}\;}
\label{law}
\end{equation}
For $A=0$ this gives $x/(1-x)=r$, so $r$ is the cation ratio of the relaxed ideal film, of composition $x_r=r/(1+r)$. The exponential suppresses the ratio relative to that film at the same temperature and the same vapour at the surface. The pressures are those at the growing surface, which differ from the inlet values when the vapour is depleted.

Counting states gives the same law without chemical potentials for the solid. A film with $n$ indium atoms on $N$ sites has the weight
\begin{equation}
W_n=\binom Nn r^n\exp\!\left(-\frac{An^2}{NkT}\right),
\end{equation}
and neighbouring weights have the ratio
\begin{equation}
\frac{W_{n+1}}{W_n}=\frac{N-n}{n+1}\;r\,
\exp\!\left(-\frac{A(2n+1)}{NkT}\right).
\end{equation}
The weight is largest where this ratio passes through one, which for large $N$ is (\ref{law}).

\section{One root, and its limits}

Write the condition to be solved as
\begin{equation}
F(x)=\ln\frac{x}{1-x}+\frac{2Ax}{kT}-\ln r=0 .
\label{F}
\end{equation}
Its derivative $1/[x(1-x)]+2A/kT$ is positive. Moreover $F\to-\infty$ as $x\to0$, while $F(x_r)=2Ax_r/kT>0$. There is one root, and it lies between $0$ and $x_r$. Bisection on that interval is safe. Differentiating (\ref{F}) along the root gives the response to the vapour,
\begin{equation}
\frac{dx}{d\ln r}=\left[\frac1{x(1-x)}+\frac{2A}{kT}\right]^{-1}.
\label{sens}
\end{equation}
Without strain the response would be $x_r(1-x_r)$.

\textit{Weak pulling.} If $2A/kT\ll1$, put $x=x_r-\delta$ and expand the logarithm to first order. This gives $\delta/[x_r(1-x_r)]=2Ax_r/kT$, so
\begin{equation}
x\simeq x_r-\frac{2A}{kT}\,x_r^2(1-x_r).
\end{equation}

\textit{Small $x$.} Dropping $1-x$ in (\ref{law}) returns (\ref{dilute}). With $b=2A/kT$ it becomes $bx\,e^{bx}=br$, which the Lambert function $W$ solves:
\begin{equation}
x\simeq\frac{W(br)}{b}.
\label{lambert}
\end{equation}
The neglected term $\ln(1-x)\simeq-x$ acts as a change of $\ln r$, so (\ref{lambert}) is too high by about $x\,dx/d\ln r$.

At fixed $r$, heating weakens the pulling. At fixed pressures $r$ itself changes with temperature through $K$, so (\ref{law}) alone does not say how $x$ responds to heating.

\section{When gallium does not re-evaporate}

Exchange requires both metals to pass in both directions. If gallium stays where it lands, indium can still equilibrate at a fixed number $N_{\rm Ga}$ of gallium atoms. With $N=N_{\rm In}+N_{\rm Ga}$,
\begin{equation}
\frac{\partial(Ng)}{\partial N_{\rm In}}
=g+Ng'\left(\frac1N-\frac{N_{\rm In}}{N^2}\right)=g+(1-x)g' .
\end{equation}
The elastic part is $Ax^2+(1-x)2Ax=2Ax-Ax^2$. The same steps for gallium give $g-xg'$, with elastic part $-Ax^2$: added gallium dilutes the indium and lowers the strain energy. The difference of the two is again $2Ax$.

The mixing part of $g+(1-x)g'$ is $kT\ln x$, because the terms in $\ln(1-x)$ cancel. Equating the whole to $\mu_{\rm In}+\mu_{\rm N}$ gives
\begin{equation}
x\,\exp\frac{Ax(2-x)}{kT}=\alpha,\qquad
\alpha=\exp\frac{\mu_{\rm In}+\mu_{\rm N}-g_{\rm InN}}{kT}.
\label{inonly}
\end{equation}
Here $\alpha$ is the composition of the relaxed film. The nitrogen potential no longer cancels.

\section{Other templates and relaxation}

If the in-plane lattice matches a relaxed alloy of composition $s$, the misfit is proportional to $x-s$. To leading order the energy is $A(x-s)^2$, and
\begin{equation}
\frac{x}{1-x}=r\,e^{-2A(x-s)/kT}.
\label{template}
\end{equation}
Let $F_s(x)$ be (\ref{F}) with $x-s$ in place of $x$ in the elastic term. Then $F_s(s)=\ln[s/(1-s)]-\ln r$ has the sign of $s-x_r$, and $F_s(x_r)=2A(x_r-s)/kT$ has the opposite sign. The root lies between $s$ and $x_r$: the film is pulled towards the template from either side, and for $s>x_r$ indium is enhanced.

A partly relaxed film is such a template for the next layer. If it has relaxed by a fraction $\rho$, then $s=\rho x$. The derivative is taken at fixed $s$, since the surface layer cannot alter the lattice beneath it. If the new layer has the same composition $x$ as the film beneath it, setting $s=\rho x$ afterwards gives the exponent $-2A(1-\rho)x/kT$. In this model, layers grown after relaxation has begun take up more indium from an unchanged vapour.

\section{Non-ideal mixing}

Add a mixing energy $wx(1-x)$ per cation, the same function in strained and relaxed films. Its derivative is $w(1-2x)$, and the coherent film obeys
\begin{equation}
\ln r=\ln\frac{x}{1-x}+\frac{w(1-2x)+2Ax}{kT}.
\label{regular}
\end{equation}
Now $r$ still means $Kp_{\rm In}/p_{\rm Ga}$, but it is no longer the relaxed cation ratio. Two comparisons must be kept apart.

\textit{Equal composition.} The relaxed film obeys (\ref{regular}) without $2Ax$. Subtracting at the same $x$ removes the mixing terms:
\begin{equation}
\frac{r_{\rm coherent}}{r_{\rm relaxed}}=e^{2Ax/kT}.
\label{equalx}
\end{equation}
Any other mixing function of $x$ common to both films cancels likewise. As a comparison of two equilibrium films, this requires the relaxed alloy to be stable at that $x$. Inside a miscibility gap the relaxed film is at best metastable, and $r_{\rm relaxed}$ is then only the ratio at which its free energy is stationary.

\textit{Equal vapour.} The compositions $x$ and $x_r$ now differ, and subtraction leaves
\begin{equation}
\frac{x/(1-x)}{x_r/(1-x_r)}
=\exp\!\left[-\frac{2Ax+2w(x_r-x)}{kT}\right].
\end{equation}
The simple factor of (\ref{law}) holds here only if $w$ is negligible.

Equation (\ref{regular}) can be regrouped as
\begin{equation}
\frac{x}{1-x}=\left(r\,e^{-w/kT}\right)e^{-2(A-w)x/kT}.
\label{Aeff}
\end{equation}
A coherent film with mixing energy thus follows the ideal law with a shifted constant and with $A-w$ in place of $A$. If the constant is calibrated on coherent films, $A-w$ is the coefficient to use.

Strain also affects stability. The free energy of the relaxed alloy has curvature $kT/[x(1-x)]-2w$, which for $w>2kT$ is negative between
\begin{equation}
x_\pm=\tfrac12\left(1\pm\sqrt{1-2kT/w}\right).
\end{equation}
With $A$ taken constant, the coherent film has the additional curvature $2A$. Since $x(1-x)\le\frac14$, its curvature is at least $4kT+2A-2w$. If this is positive, the film is stable against splitting into uniform coherent layers. Lateral decomposition has a different elastic energy and is not covered.

\section{Worked example at 1000 K}

The material data are rough typical values: $a=0.319$ nm and $c=0.519$ nm for GaN, $a=0.354$ nm for InN, and $C_{11},C_{12},C_{13},C_{33}=390,145,105,400$ GPa for GaN. Then
\begin{equation}
M=390+145-\frac{2(105)^2}{400}=479.9\ \mathrm{GPa},
\end{equation}
$v=0.02287\ \mathrm{nm^3}$ and $\Delta a/a=0.1097$. With $1\ \mathrm{GPa\,nm^3}=6.24$ eV,
\begin{equation}
A=479.9\times0.02287\times(0.1097)^2\times6.24\simeq0.825\ \mathrm{eV}.
\end{equation}
At $kT=0.0862$ eV, $2A/kT=19.14$.

Choose the vapour so that the relaxed ideal film has $x_r=0.30$, hence $r=0.30/0.70=0.4286$. The root of (\ref{F}) is $x=0.0820$. To confirm it, $2Ax/kT=1.569$, the suppression factor is $e^{-1.569}=0.2083$, the cation ratio is $0.4286\times0.2083=0.0893$, and $x=0.0893/1.0893=0.0820$. The sum over all $W_n$ with $N=200\,000$ gives the same mean composition to the five decimals printed in the numerical output.

The swap costs $2Ax=135$ meV, although the stored energy $Ax^2$ is 5.5 meV per cation. The response (\ref{sens}) is $1/(13.3+19.1)=0.031$, against $0.30\times0.70=0.21$ for the relaxed film. The Lambert estimate is 0.0847, too high by 0.0027; the predicted excess is $0.082\times0.031=0.0025$.

Other vapours at the same temperature give:
\begin{center}
\begin{tabular}{ccc}
relaxed $x_r$ & coherent $x$ & factor\\
0.10 & 0.045 & 0.42\\
0.20 & 0.066 & 0.28\\
0.30 & 0.082 & 0.21\\
0.50 & 0.110 & 0.12\\
0.70 & 0.139 & 0.07
\end{tabular}
\end{center}
In the ideal model with GaN elastic data, reaching $x=0.20$ coherently takes a vapour ratio 46 times that for a relaxed film of this composition. Letting the elastic data vary with composition, with rough InN values, lowers this factor to about 31: the exponent falls by only about a tenth, but the exponential magnifies the change. The same variation raises the last coherent composition in the table from 0.139 to 0.147. At these misfits the definition of strain matters too: Lagrangian or logarithmic strain with the same constants gives a factor of about 28 or 34, and a composition of 0.150 or 0.145.

With $r$ held at 0.4286, a template matched to $s=0.10$ gives $x=0.147$, and one matched to $s=0.40$ gives $x=0.381$. Both lie between $s$ and 0.30, as (\ref{template}) requires. Elastic data that vary with composition would raise the first and lower the second by about 0.002.

\section{How far the neglected effects move the result}

\textit{Elastic data.} Letting stiffness, volume and strain vary with composition, with rough InN values, changes $x$ from 0.082 to 0.084. Lowering or raising $A$ by 10\% gives 0.087 or 0.077.

\textit{Relaxation.} With the underlying film half relaxed and of the same composition as the growing layer, $x=0.120$. Full relaxation returns 0.30 in the ideal model.

\textit{Gallium retention.} Equation (\ref{inonly}) with $\alpha=0.30$ gives $x=0.075$. The reason for the lower value appears when both laws are written as $0.30\,e^{-2Ax/kT}$ times a prefactor. For exchange the prefactor is $(1-x)/(1-x_r)$, about 1.31 near $x=0.08$. For indium alone it is $e^{Ax^2/kT}$, about 1.06.

\textit{Mixing energy.} For $w=0.25$ eV this effect changes $x$ by the largest factor of those in this section. The ranking depends on $w$: the factor is about 3 for $w=0.20$ eV and about 2 for $w=0.15$ eV, less than the 3.7 of full relaxation. With the rough value $w=0.25$ eV and the same $r$, the relaxed film has $x=0.027$ and the coherent film 0.018, so the ideal 0.082 is too high by a factor of about 4.5. Raising $r$ to
\begin{equation}
0.4286\,\exp\frac{0.25(1-2\times0.082)}{0.0862}\simeq4.85
\end{equation}
restores the coherent film to 0.082. A relaxed film in equilibrium with that vapour would have $x=0.988$. For this $w$ the uniform relaxed alloy is unstable between $x=0.22$ and 0.78, which includes the reference composition 0.30. With constant $A$ the coherent film keeps a curvature of at least $0.345+1.649-0.500=1.49$ eV. This bound does not survive elastic data that vary with composition: with the rough InN values the curvature turns negative on the indium-rich side, about $-0.15$ eV near $x=0.84$, where the misfit is some 8\%.

The equal-composition law survives where the relaxed alloy is stable, which for this $w$ means $x$ below about 0.081 or above about 0.919. Between these values a relaxed film of the same composition is at best metastable. At $\ln r=0.6$ the sum over states with $w=0.25$ eV gives a coherent film of $x=0.0493$. Dividing $r$ by $e^{2Ax/kT}$ and removing the strain energy gives 0.0493 again.

\section{Use for real growth}

InGaN wells in violet and blue emitters are a few nanometres thick and contain very roughly 10 to 20\% indium. They are grown on GaN near the temperature used here. The computed 8\% lies just below that range, but it follows from the vapour chosen for the example and is no test of the model. The assumption of free exchange is doubtful in such growth, because gallium re-evaporates little at such temperatures; in the model this moves $x$ from 0.082 to 0.075. The mixing energy matters more, so $r$ should not be computed from ideal data and trusted as an absolute prediction. Surface segregation, vapour depletion and finite growth rate are outside the calculation, and their effect has not been sized.

Where exchange equilibrium is a fair approximation, a safer use is relative. Measure $x_1$ for one coherent film at a known surface vapour ratio. For a second coherent film at the same temperature, whose surface vapour ratio is $q$ times larger, (\ref{Aeff}) gives
\begin{equation}
\ln\frac{x_2}{1-x_2}+\frac{2(A-w)x_2}{kT}
=\ln\frac{x_1}{1-x_1}+\frac{2(A-w)x_1}{kT}+\ln q .
\end{equation}
The unknown $K$ has cancelled. For $A-w>0$ the left side rises with $x_2$, so the root is unique. With the values above $A-w=0.575$ eV, and the uncertainty of $w$ enters this coefficient directly. The relation fails once either film begins to relax, because $s$ then differs from zero. It also changes if gallium stays where it lands. With $x_1=0.10$ and $q=2$, exchange gives $x_2=0.130$. If only indium equilibrates, doubling its pressure at fixed nitrogen potential gives 0.134. The material data matter about as much: in the exchange case, taking $w$ between 0.15 and 0.35 eV gives $x_2$ between 0.127 and 0.133, and elastic data that vary with composition give 0.133 at $w=0.25$ eV.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (material data are rough typical values)
temperature = 1000 K, kT = 0.08617 eV
GaN: a = 0.319 nm, c = 0.519 nm
GaN: C11, C12, C13, C33 = 390, 145, 105, 400 GPa
InN: a = 0.354 nm, c = 0.570 nm
InN: C11, C12, C13, C33 = 225, 115, 95, 225 GPa
relaxed ideal composition = 0.30, r = 0.4286
ELASTIC COEFFICIENT
biaxial modulus M of GaN = 479.9 GPa
biaxial modulus M of InN = 259.8 GPa
volume per cation = 0.02287 nm^3
lattice mismatch InN on GaN = 0.1097
A = 0.8246 eV, 2A/kT = 19.137
COHERENT FILM
x from law = 0.08197, from exact sum = 0.08197
cation ratio x/(1-x) = 0.08929
exponent 2Ax/kT = 1.5686, factor = 0.2083
elastic energy A x^2 = 5.540 meV per cation
exchange energy 2 A x = 135.17 meV
elastic potential of In = 129.63 meV
elastic potential of Ga = -5.54 meV
dx/dln(r): coherent = 0.0308, relaxed = 0.2100
small-x Lambert estimate of x = 0.08471
vapour ratio multiplier for x = 0.20: 45.9
TABLE: relaxed x, coherent x, factor
  0.10  0.0449  0.4233
  0.20  0.0660  0.2827
  0.30  0.0820  0.2083
  0.50  0.1095  0.1230
  0.70  0.1394  0.0694
template matched to x = 0.10: film x = 0.1474
template matched to x = 0.40: film x = 0.3811
NEGLECTED EFFECTS
composition-dependent elasticity: x = 0.0841
A lower / higher by 10%: x = 0.0872 / 0.0774
underlying film half relaxed: x = 0.1198
only indium equilibrates: x = 0.0752
mixing parameter w = 0.25 eV (rough)
same r with w: relaxed x = 0.0268, coherent x = 0.0182
relaxed alloy unstable from x = 0.221 to 0.779
least curvature of coherent free energy = 1.494 eV
r restoring coherent x = 0.0820 with w: 4.846
relaxed x in that vapour with w = 0.9880
equal-x test with w: coherent 0.04932, relaxed 0.04932
\end{verbatim}
